# Quadratic mobility attenuation bends the Y-function and biases straight-line extraction

For a transistor in its linear regime, let $x$ be the gate overdrive and let the mobility fall as $1/(1+\theta_1x+\theta_2x^2)$. The Y-function, drain current over the square root of transconductance, is then

$$Y=\frac{I}{\sqrt{g_m}}=\frac{G\,x}{\sqrt{1-\theta_2x^2}},\qquad G=\sqrt{\beta V_d}.$$

It is straight above threshold if $\theta_2=0$. If $\theta_2>0$ it bends upward, and a least-squares line through it gives too high a threshold voltage and too high a low-field mobility. In the example below the errors are 53 mV and 34 % of the true mobility, although the line has $R^2=0.998$.

## The belief and its appeal

The belief is that $Y$ plotted against gate voltage is a straight line above threshold, so that its intercept gives the threshold and its slope the mobility, free of mobility attenuation and series resistance. Much of this is sound, as the derivation shows.

Take a long n-channel device with inversion charge $C(V_g-V_t-V)$ per area at channel potential $V$. Integrating over $V$ from 0 to $V_d$ gives $(V_g-V_t-V_d/2)V_d$, so the natural overdrive is

$$x=V_g-V_t-\tfrac12V_d .$$

With the mobility evaluated at this mid-channel value,

$$I=\frac{\beta V_d\,x}{D},\quad D=1+\theta_1x+\theta_2x^2,\quad \beta=\frac WL C\mu_0 .$$

The quadratic term is a phenomenological description of extra mobility loss at high field. At fixed $V_d$, $dx=dV_g$, and the quotient rule gives

$$g_m=\frac{dI}{dV_g}=\beta V_d\,\frac{D-xD'}{D^2},\qquad D'=\theta_1+2\theta_2x .$$

The numerator is

$$D-xD'=1+\theta_1x+\theta_2x^2-\theta_1x-2\theta_2x^2=1-\theta_2x^2 .$$

The linear coefficient has cancelled; the quadratic one has changed sign and stayed. Hence

$$\sqrt{g_m}=G\,\frac{\sqrt{1-\theta_2x^2}}{D},\qquad Y=\frac{G^2x}{D}\cdot\frac{D}{G\sqrt{1-\theta_2x^2}},$$

which is the opening result. For $\theta_2>0$ it holds for $0<x<1/\sqrt{\theta_2}$; at the upper end $g_m$ vanishes and $Y$ diverges.

The claim about series resistance survives too, if source and drain each contribute $R/2$ and $R$ does not depend on gate voltage. The internal gate voltage is $V_g-IR/2$ and the internal drain voltage is $V_d-IR$, so the internal overdrive is

$$V_g-\frac{IR}{2}-V_t-\frac{V_d-IR}{2}=x .$$

The two drops cancel. The current obeys $I=\beta x(V_d-IR)/D$. Collecting the terms in $I$ gives

$$I=\frac{\beta V_dx}{D+\beta Rx}.$$

Resistance therefore replaces $\theta_1$ by $\theta_1+\beta R$, and $Y$ does not contain $\theta_1$. The error lies in extending this immunity from the linear term to attenuation of any form, or to a resistance that varies with bias: $R=R_0+R_1x$ replaces $\theta_2$ by $\theta_2+\beta R_1$, so a resistance that falls with overdrive offsets the quadratic term. For a general $D(x)$ with $D(0)=1$, $Y=Gx/\sqrt{D-xD'}$ and $(D-xD')'=-xD''$. A convex $D$ lifts $Y$ above $Gx$; a concave $D$, as from a phonon-type power law in the effective field, pushes it below. The upward bias derived next belongs to the convex quadratic law.

## Why a line must err upward

Write $u=1-\theta_2x^2$, so that $u'=-2\theta_2x$ and $Y=Gxu^{-1/2}$. Then

$$Y'=G\left(u^{-1/2}+\theta_2x^2u^{-3/2}\right)=Gu^{-3/2}(u+\theta_2x^2)=Gu^{-3/2},$$

$$Y''=-\tfrac32Gu^{-5/2}(-2\theta_2x)=3G\theta_2x\,u^{-5/2}.$$

For $\theta_2>0$ the curve is convex and steeper than $G$ everywhere above $x=0$. A tangent at $x_0$ crosses zero at

$$x_0-\frac{Y}{Y'}=x_0-x_0(1-\theta_2x_0^2)=\theta_2x_0^3 ,$$

which is its threshold error. Since the mobility is obtained from the squared slope, the tangent gives $\mu_0(1-\theta_2x_0^2)^{-3}$. Both errors grow with $x_0$.

A least-squares line through three or more points has errors of the same sign. Its slope can be written as

$$S=\frac{\sum_{i<j}(x_i-x_j)(Y_i-Y_j)}{\sum_{i<j}(x_i-x_j)^2},$$

a mean of the slopes between pairs of points, with positive weights $(x_i-x_j)^2$. Each of those slopes exceeds $G$, because $Y'>G$. Hence $S>G$, and the mobility is too high.

For the threshold, use the two least-squares conditions on the residuals, $\sum r_i=0$ and $\sum x_ir_i=0$. If the residuals changed sign at most once, at $x_s$, all nonzero terms of $\sum(x_i-x_s)r_i$ would have one sign and the sum could not vanish. With no sign change, $\sum r_i$ could not vanish. So there are at least two changes, and the line cuts the curve at two points: it is a chord. Outside its two crossings, a chord of a convex curve lies below the curve. At $x=0$, where the formula gives $Y=0$, the line is therefore negative. It reaches zero at a positive $x$, so the threshold is too high.

If $\theta_2<0$, with $D>0$ over the window, the curve is concave and every inequality reverses: both results are too low.

## The size of the error

For $\theta_2x^2\ll1$, $Y/G\approx x+\tfrac12\theta_2x^3$. Let the window have centre $c$ and half-width $h$, sampled uniformly, and put $x=c+s$. The averages needed are $\langle s^2\rangle=h^2/3$ and $\langle s^4\rangle=h^4/5$; odd powers average to zero. From $x^3=c^3+3c^2s+3cs^2+s^3$, the best line through $x^3$ has central value $c^3+ch^2$ and slope

$$\frac{\langle s\,x^3\rangle}{\langle s^2\rangle}=3c^2+\frac{h^4/5}{h^2/3}=3c^2+\tfrac35h^2 .$$

The fitted $Y/G$ thus has central value $A=c+\tfrac12\theta_2(c^3+ch^2)$ and slope $B=1+\tfrac12\theta_2(3c^2+\tfrac35h^2)$. Its zero is at $c-A/B$. To first order in $\theta_2$,

$$\Delta V_t=\tfrac12\theta_2\left[c\left(3c^2+\tfrac35h^2\right)-c^3-ch^2\right]=\theta_2c\left(c^2-\tfrac15h^2\right),$$

$$\frac{\Delta\mu}{\mu_0}=B^2-1\approx3\theta_2\left(c^2+\tfrac15h^2\right).$$

Consider a silicon transistor with a metal gate and 2.5 nm of HfO2 on 0.7 nm of SiO2, with relative permittivities 20 and 3.9. Adding 0.4 nm for the depth of the inversion layer, in SiO2-equivalent thickness, gives

$$0.7+2.5\times\frac{3.9}{20}+0.4=1.59\ \text{nm},$$

or $C=2.175$ µF/cm². The width is 10 µm, the length 1 µm and $V_d=0.05$ V. The true parameters are $V_t=0.400$ V, $\mu_0=250$ cm²/Vs, $\theta_1=0.3$ V⁻¹ and $\theta_2=0.2$ V⁻². The fit covers overdrives from 0.3 to 1.0 V, well below the 2.24 V at which $g_m$ vanishes.

With $c=0.65$ V and $h=0.35$ V, the estimates are

$$\Delta V_t\approx0.2\times0.65\times(0.4225-0.0245)=0.052\ \text{V},$$

$$\frac{\Delta\mu}{\mu_0}\approx0.6\times(0.4225+0.0245)=0.27 .$$

The line fitted to the full curve gives $V_t=0.453$ V and $\mu_0=334$ cm²/Vs, errors of 53 mV and 34 %. The first-order mobility estimate is low because $\theta_2x^2$ reaches 0.2 at the top of the window.

## How the error stays hidden, and how it shows

The largest residual is 2.1 % of the largest $Y$, so the plot looks straight. The subsequent step can also look reassuring. With correct parameters, $\beta V_d/I-1/x=\theta_1+\theta_2x$. With those of the line, $\beta$ becomes $5.438\times333.9/250=7.263$ mA/V², and at $x=0.65$ V the apparent overdrive is $0.650-0.053=0.597$ V. The current there is 138.13 µA, so the apparent attenuation is

$$\frac{7.263\times10^{-3}\times0.05}{138.13\times10^{-6}}-\frac1{0.597}\approx0.95\ \text{V}^{-1},$$

against a true 0.43 V⁻¹. At $x=1.0$ V it is again 0.95, against 0.50. Over the upper half of the window a quadratic law has been disguised as a nearly constant, much too large $\theta_1$.

Changing the window exposes the fault. Fitting from 0.3 to 0.6 V gives 0.418 V and 284 cm²/Vs; from 0.7 to 1.0 V, 0.523 V and 402 cm²/Vs. The tangent formula at the two window centres predicts threshold errors of 18 and 123 mV, in agreement with these fits. A low window reduces the bias caused by $\theta_2$, but not necessarily the total error, because the charge law $Cx$ becomes less accurate towards weak inversion.

## Extraction that keeps the curvature

Squaring the result for $Y$ gives $Y^2(1-\theta_2x^2)=G^2x^2$, hence $Y^2=x^2(G^2+\theta_2Y^2)$ and

$$V_g=V_t+\tfrac12V_d+\frac{Y}{\sqrt{G^2+\theta_2Y^2}} .$$

A fit with the three unknowns $V_t$, $G$ and $\theta_2$ returns 0.4000 V, 250.0 cm²/Vs and 0.2000 V⁻² from the model current. Alternatively, the derivative found above gives

$$\frac{Y^3}{Y'}=\frac{G^3x^3u^{-3/2}}{Gu^{-3/2}}=G^2x^3,\qquad\left(\frac{Y^3}{Y'}\right)^{1/3}=G^{2/3}x .$$

This quantity is straight within the model for any $\theta_2$ in the allowed range, and its line recovers the same $V_t$ and $\mu_0$. It needs the second derivative of the current. The data here are free of noise, so these figures say nothing about random error.

## What a real device changes

The stack, mobility and attenuation coefficients are rough values for a high-k silicon device, not measurements of one. The SiO2 field at the top of the window, 7.2 MV/cm, is high: thin-oxide breakdown lies roughly at 10 MV/cm or above. Among the neglected effects that were sized, the largest is the charge law. Adding electrons raises the Fermi level relative to the subband, so the charge lags behind $Cx$. A one-subband estimate, with the threshold placed so that the inversion charge equals $Cx$ at $x=kT/e$ ($e$ is the elementary charge), gives these line fits at 300 K, with $D$ evaluated at the inversion charge divided by $C$ and all other parameters held fixed:

- for $\theta_2=0$: 0.437 V and 216 cm²/Vs;
- for $\theta_2=0.2$ V⁻²: 0.472 V and 263 cm²/Vs.

Quadratic attenuation still raises both results, by 35 mV and 48 cm²/Vs. The net mobility error, however, falls to about 5 % in this estimate, because the lag alone lowers the mobility. The estimate keeps the inversion-layer depth fixed; a self-consistent Schrödinger–Poisson charge law with several subbands raises the $\theta_2=0.2$ V⁻² line result to about 0.484 V and 277 cm²/Vs, a net mobility error near 11 %. When the temperature in the charge statistics alone is raised to 400 K, the fit with $\theta_2=0.2$ V⁻² gives 252 cm²/Vs. That near agreement with 250 is a cancellation of two errors; the threshold is still 71 mV too high. Both figures depend on where the threshold is placed: matching the charge to $Cx$ at $0.3\,kT/e$ or $2\,kT/e$ instead gives 242 or 258 cm²/Vs and 106 or 51 mV.

The lag also limits the cure. With $\theta_2=0.2$ V⁻² at 300 K, the three-parameter fit gives about 0.43 V and 203 cm²/Vs: a better threshold than the line's, but a mobility about 19 % too low, because the fit removes the curvature and leaves the error of the charge law. With a true $\theta_2$ of zero, it reports 0.04 V⁻². Upward curvature therefore shows that the straight-line model has failed, but does not by itself identify quadratic attenuation as the cause.

Trapping of $10^{11}$ electrons per cm² during the sweep moves the line's result by −3.5 mV and −5 cm²/Vs. An assumed gate leakage of 1 A/cm² at the top of the window, growing by a factor $e$ per 0.2 V of gate voltage, moves it by less than 1 mV and 1 cm²/Vs. The numerical output below lists these and the other corrections.

## Computed values

```
SiO2, HfO2, extra depth: 0.7, 2.5, 0.4 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
equivalent thickness 1.5875 nm, C = 2.175 uF/cm2
W = 10 um, L = 1 um, Vd = 0.05 V
true Vt = 0.400 V, true mu0 = 250.0 cm2/Vs
th1 = 0.3 1/V, th2 = 0.2 1/V2, window 0.3 to 1.0 V
beta = 5.438 mA/V2, G = 0.01649 A^0.5
gm vanishes at overdrive 2.236 V
x = 0.30 V: I = 73.62 uA, gm = 217.49 uA/V, Y/G = 0.3027 V
x = 0.65 V: I = 138.13 uA, gm = 152.05 uA/V, Y/G = 0.6793 V
x = 1.00 V: I = 181.27 uA, gm = 96.68 uA/V, Y/G = 1.1180 V
LINE FIT: Vt = 0.4531 V, mu0 = 333.9 cm2/Vs
  errors: 53.1 mV, 33.6 %
  first order: 51.7 mV, 26.8 %
  R^2 = 0.99837, largest residual/largest Y = 2.12 %
tangent at 0.65 V: error 54.9 mV, mobility ratio 1.3032
window 0.3-0.6 V: Vt = 0.4179 V, mu0 = 284.0 cm2/Vs
window 0.7-1.0 V: Vt = 0.5227 V, mu0 = 401.7 cm2/Vs
attenuation at x = 0.30 V: from line 0.882, true 0.360 1/V
attenuation at x = 0.65 V: from line 0.954, true 0.430 1/V
attenuation at x = 1.00 V: from line 0.947, true 0.500 1/V
three-parameter fit: Vt = 0.4000 V, mu0 = 250.0 cm2/Vs, th2 = 0.2000 1/V2
(Y^3/Y')^(1/3) line: Vt = 0.4000 V, mu0 = 250.0 cm2/Vs
th2 = -0.1 1/V2, line: Vt = 0.3745 V, mu0 = 219.5 cm2/Vs
series R = 40 ohm: I at window top falls 12.7 %, Y unchanged
NEGLECTED EFFECTS
doping 3e+17 1/cm3, intrinsic density 1e+10 1/cm3
transverse mass 0.19 m_e, valleys 2, body factor 1.077
charge lag 300 K, th2 = 0: Vt = 0.4372 V, mu0 = 215.5 cm2/Vs
charge lag 300 K, th2 = 0.2: Vt = 0.4721 V, mu0 = 263.2 cm2/Vs
charge lag 400 K, th2 = 0: Vt = 0.4379 V, mu0 = 208.0 cm2/Vs
charge lag 400 K, th2 = 0.2: Vt = 0.4714 V, mu0 = 251.8 cm2/Vs
false th2 from charge lag alone, 300 K: 0.0445 1/V2
leakage 1.0 A/cm2 at window top, e-fold 0.2 V
traps filled in sweep 1e+11 1/cm2 = 7.37 mV
mobility varying along channel: line result moves +0.04 mV, -0.06 cm2/Vs
gate leakage: line result moves +0.42 mV, +0.66 cm2/Vs
trapping in sweep: line result moves -3.53 mV, -4.76 cm2/Vs
body charge correction to Vd/2: 1.92 mV
fields at window top: SiO2 7.16, HfO2 1.40 MV/cm
```
